**Operation counts of Clebsch–Gordan products and bond-aligned edge convolutions**

With $N=L+1$, $R=N(4N^2-1)/3$ and $W=N(2N^2+1)/3$, the full product of features of rank $\le L$ costs $N^2(10N^4+N^2+1)/12$ multiply-adds dense and $N(9N^4+5N^2+6)/20$ sparse. An edge convolution with path weights $h$ and all filter ranks costs $R^2$ dense, $N(4N^4+1)/5$ sparse, $N^2(2N^2+1)/3$ to fold $h$ into bond-frame weights $w$, and $W+2R+2N^2$ once $w$ is given. The program asserts that counters in executed contractions match these forms for $L=0$–7, that dense, sparse and aligned outputs agree, and that $h\leftrightarrow w$ inverts. It also asserts Racah coefficients against numerical null spaces, the $d$-matrix recursion against matrix exponentials, leading coefficients against quadrature, the real-basis sparsity, and the $3/4$ bound for $x^2-y^2$. A model s,p,d,f Gaussian overlap from pyscf is rebuilt both by the CG route and by alignment. The output lists the counts (207025, 13447 and 1239 at $L=6$), the f–f weights, and a relative error of 0.71 when filters are cut at rank 3.

## Check in Python

```python
# Operation counts of Clebsch-Gordan (CG) products; N = L+1, one operation = one multiply-add.
# Full product (l1,l2,l3<=L): paths N(N^2+1)/2, dense N^2(10N^4+N^2+1)/12, sparse N(9N^4+5N^2+6)/20.
# Edge convolution y^lo = sum h[li,lf,lo] (x^li (x) f^lf)^lo, f^l_m = sqrt(4pi/(2l+1)) conj(Y_lm(rhat)),
# all lf: dense R^2, R = N(4N^2-1)/3; sparse N(4N^4+1)/5; folding h->w N^2(2N^2+1)/3;
# aligned y = D w D^+ x, w[li,lo,m] = sum_lf h <li m lf 0|lo m>: W+2R+2N^2, W = N(2N^2+1)/3.
# Arrays are indexed by m+l; D = exp(-i a Jz) exp(-i b Jy) exp(-i g Jz).
import numpy as np, mpmath as mp
from math import factorial, sqrt, comb, pi, log, exp
from fractions import Fraction
from functools import lru_cache
from scipy.linalg import expm, block_diag
from scipy.constants import physical_constants
from pyscf import gto
rng = np.random.default_rng(1)
F = [factorial(n) for n in range(60)]

@lru_cache(None)
def cg(a, b, c):  # Racah formula, exact rational sum, array [m1,m2,m3]
    C = np.zeros((2*a+1, 2*b+1, 2*c+1))
    tri = Fraction((2*c+1)*F[c+a-b]*F[c-a+b]*F[a+b-c], F[a+b+c+1])
    for m in range(-a, a+1):
        for n in range(-b, b+1):
            M = m+n
            if abs(M) > c: continue
            s = Fraction(0)
            for k in range(max(0, b-c-m, a-c+n), min(a+b-c, a-m, b+n)+1):
                s += Fraction((-1)**k, F[k]*F[a+b-c-k]*F[a-m-k]*F[b+n-k]*F[c-b+m+k]*F[c-a-n+k])
            C[m+a, n+b, M+c] = float(s)*sqrt(tri*F[c+M]*F[c-M]*F[a-m]*F[a+m]*F[b-n]*F[b+n])
    return C
def jplus(l): return np.diag([sqrt(l*(l+1)-m*(m+1)) for m in range(-l, l)], -1).reshape(2*l+1, 2*l+1)
def small_d_expm(l, b): return expm(-0.5*b*(jplus(l)-jplus(l).T))
def wigner(l, a, b, g):
    m = np.arange(-l, l+1)
    return np.exp(-1j*m*a)[:, None]*small_d_expm(l, b)*np.exp(-1j*m*g)[None, :]
def ylm(l, th, ph): return np.array([complex(mp.spherharm(l, m, th, ph)) for m in range(-l, l+1)])
def filt(l, a, b): return sqrt(4*pi/(2*l+1))*ylm(l, b, a).conj()
def rand_feature(L): return [rng.normal(size=2*l+1)+1j*rng.normal(size=2*l+1) for l in range(L+1)]
def full_paths(L): return [(a, b, c) for a in range(L+1) for b in range(L+1) for c in range(L+1) if abs(a-b) <= c <= a+b]
def edge_paths(L): return [(a, b, c) for a in range(L+1) for c in range(L+1) for b in range(abs(a-c), a+c+1)]

def contract(a, b, c, outer, sparse):
    C = cg(a, b, c).tolist(); y = [0j]*(2*c+1); ops = 0
    for i in range(2*a+1):
        for j in range(2*b+1):
            row = C[i][j]; o = outer[i][j]
            if sparse:
                k = i-a+j-b+c
                if 0 <= k <= 2*c:
                    y[k] += row[k]*o; ops += 1
            else:
                for k in range(2*c+1):
                    y[k] += row[k]*o; ops += 1
    return np.array(y), ops
def product(paths, h, u, v, L, sparse):
    y = [np.zeros(2*l+1, complex) for l in range(L+1)]; cache = {}; ops = extra = 0
    for (a, b, c) in paths:
        if (a, b) not in cache:
            cache[a, b] = np.outer(u[a], v[b]).tolist(); extra += (2*a+1)*(2*b+1)
        t, n = contract(a, b, c, cache[a, b], sparse)
        y[c] += h[a, b, c]*t; ops += n; extra += 2*c+1
    return y, ops, extra
def fold(h, L):
    w = {}; ops = 0
    for (a, b, c) in edge_paths(L):
        for m in range(-min(a, c), min(a, c)+1):
            w[a, c, m] = w.get((a, c, m), 0)+h[a, b, c]*cg(a, b, c)[m+a, b, m+c]; ops += 1
    return w, ops
def unfold(w, L):
    return {(a, b, c): (2*b+1)/(2*c+1)*sum(cg(a, b, c)[m+a, b, m+c]*w[a, c, m]
            for m in range(-min(a, c), min(a, c)+1)) for (a, b, c) in edge_paths(L)}
def small_d_recursion(L, beta):
    d = [np.zeros((2*l+1, 2*l+1)) for l in range(L+1)]; steps = 0
    ch, sh, x = np.cos(beta/2), np.sin(beta/2), np.cos(beta)
    top = lambda j, k: (-1)**(j-k)*sqrt(comb(2*j, j+k))*ch**(j+k)*sh**(j-k)
    for m in range(-L, L+1):
        for n in range(-L, L+1):
            j = max(abs(m), abs(n))
            if m == j: cur = top(j, n)
            elif n == j: cur = (-1)**(j-m)*top(j, m)
            elif n == -j: cur = top(j, -m)
            else: cur = (-1)**(j+n)*top(j, -n)
            prev = 0.0; d[j][m+j, n+j] = cur
            for l in range(j, L):
                if l == 0: new = x*cur
                else:
                    new = ((2*l+1)*(l*(l+1)*x-m*n)*cur-(l+1)*sqrt((l*l-m*m)*(l*l-n*n))*prev) \
                        / (l*sqrt(((l+1)**2-m*m)*((l+1)**2-n*n)))
                prev, cur = cur, new; d[l+1][m+l+1, n+l+1] = cur; steps += 1
    return d, steps
def matvec(A, v):
    y = np.zeros(len(A), complex); ops = 0
    for i in range(len(A)):
        for j in range(len(v)):
            y[i] += A[i, j]*v[j]; ops += 1
    return y, ops
def aligned(x, w, L, a, b):
    d, steps = small_d_recursion(L, b); rot = mix = 0; xb = []; y = []
    ph = [np.exp(-1j*np.arange(-l, l+1)*a) for l in range(L+1)]
    for l in range(L+1):
        t, n = matvec(d[l].T, ph[l].conj()*x[l]); xb.append(t); rot += n+len(t)
    yb = [np.zeros(2*l+1, complex) for l in range(L+1)]
    for (li, lo, m), val in w.items():
        yb[lo][m+lo] += val*xb[li][m+li]; mix += 1
    for l in range(L+1):
        t, n = matvec(d[l], yb[l]); y.append(ph[l]*t); rot += n+len(t)
    return y, mix, rot, steps
dev = lambda p, q: max(abs(s-t).max() for s, t in zip(p, q))

# intertwiners from the definition: triangle rule, m rule, Racah values
found = 0
for a in range(4):
    for b in range(4):
        for c in range(4):
            J12 = np.kron(jplus(a), np.eye(2*b+1))+np.kron(np.eye(2*a+1), jplus(b))
            I12, I3 = np.eye(len(J12)), np.eye(2*c+1)
            Ap = np.kron(J12, I3)-np.kron(I12, jplus(c).T); Am = np.kron(J12.T, I3)-np.kron(I12, jplus(c))
            e, V = np.linalg.eigh(Ap.T@Ap+Am.T@Am); k = int((e < 1e-8).sum())
            assert k == (1 if abs(a-b) <= c <= a+b else 0)
            if k:
                found += 1; r = cg(a, b, c).ravel()/sqrt(2*c+1)
                assert abs(V[:, 0]*np.sign(V[:, 0]@r)-r).max() < 1e-10
assert found == 4*(16+1)//2
print("intertwiners found numerically for L=3:", found)
al, be = 0.7, 1.9
d20, _ = small_d_recursion(20, be)
assert dev(d20, [small_d_expm(l, be) for l in range(21)]) < 1e-10
fs = [filt(l, al, be) for l in range(15)]
assert dev(fs, [wigner(l, al, be, 0.4)[:, l] for l in range(15)]) < 1e-11

def formulas(L):
    N = L+1; R = N*(4*N*N-1)//3; W = N*(2*N*N+1)//3
    return [N*(N*N+1)//2, N*N*(10*N**4+N*N+1)//12, N*(9*N**4+5*N*N+6)//20, R*R,
            N*(4*N**4+1)//5, N*N*(2*N*N+1)//3, W, 2*R+2*N*N, R-(2*L+1)**2]
run = {}
for L in range(8):
    u, v = rand_feature(L), rand_feature(L); fp, ep = full_paths(L), edge_paths(L)
    h = {p: rng.normal() for p in ep}; hf = {p: rng.normal() for p in fp}
    yd, nd, _ = product(fp, hf, u, v, L, False); ys, ns, _ = product(fp, hf, u, v, L, True)
    Dm = [wigner(l, 0.3, 2.2, 1.3) for l in range(L+1)]
    yr, _, _ = product(fp, hf, [A@t for A, t in zip(Dm, u)], [A@t for A, t in zip(Dm, v)], L, True)
    assert dev(yd, ys) < 1e-11 and dev(yr, [A@t for A, t in zip(Dm, ys)]) < 1e-10
    ed, ned, _ = product(ep, h, u, fs, L, False); es, nes, extra = product(ep, h, u, fs, L, True)
    w, nfold = fold(h, L); ya, mix, rot, steps = aligned(u, w, L, al, be)
    assert dev(ed, es) < 1e-11 and dev(ed, ya) < 1e-10
    assert max(abs(t-h[p]) for p, t in unfold(w, L).items()) < 1e-11
    Dg = [wigner(l, al, be, 1.234) for l in range(L+1)]   # any third angle serves
    yb = [np.zeros(2*l+1, complex) for l in range(L+1)]
    for (li, lo, m), val in w.items(): yb[lo][m+lo] += val*(Dg[li].conj().T@u[li])[m+li]
    assert dev(ed, [A@t for A, t in zip(Dg, yb)]) < 1e-10
    if L > 0: assert dev(ed, aligned(u, w, L, 0.0, 0.0)[0]) > 1e-2   # rotation is needed
    run[L] = [len(fp), nd, ns, ned, nes, nfold, mix, rot, steps]
    assert run[L] == formulas(L)
    if L == 6: print("L=6 edge: outer products + path weights =", extra, "multiplies")
print("full product, executed counts: L paths dense sparse exact_nonzeros")
for L in (1, 2, 3, 4, 6):
    nz = sum(np.count_nonzero(cg(*p)) for p in full_paths(L)); assert nz <= run[L][2]
    print(" ", L, *run[L][:3], nz)
print("edge, executed: L dense sparse fold mix rotate mix+rotate d_steps")
for L in (1, 2, 3, 4, 6): print(" ", L, *run[L][3:8], run[L][6]+run[L][7], run[L][8])
f10 = formulas(10)
print("L=10 closed forms, full product:", *f10[:3])
print("L=10 closed forms, edge:", *f10[3:8], f10[6]+f10[7], f10[8])
tot = lambda r: r[6]+r[7]
print("slope dln(count)/dlnN, N=7->8: full dense %.3f, full sparse %.3f" % tuple(log(run[7][i]/run[6][i])/log(8/7) for i in (1, 2)))
print("  edge dense %.3f, sparse %.3f, fold %.3f," % tuple(log(run[7][i]/run[6][i])/log(8/7) for i in (3, 4, 5)),
      "aligned %.3f" % (log(tot(run[7])/tot(run[6]))/log(8/7)))
print("L=6 edge ratios: dense/aligned %.1f, sparse/aligned %.1f" % (run[6][3]/tot(run[6]), run[6][4]/tot(run[6])))

# leading coefficients by quadrature over the triangle region of the unit cube
g = (np.arange(1000)+0.5)/1000; X, Y = np.meshgrid(g, g); lo_, hi_ = abs(X-Y), np.minimum(1, X+Y)
I = np.zeros(3)
for t, wt in zip(*np.polynomial.legendre.leggauss(2)):
    Z = lo_+(hi_-lo_)*(t+1)/2; J = (hi_-lo_)*wt/2
    I += [J.mean(), (8*X*Y*Z*J).mean(), ((2*(X*Y+Y*Z+Z*X)-X*X-Y*Y-Z*Z)*J).mean()]
big = formulas(10**6)
assert abs(I-[big[0]/1e18, big[1]/1e36, big[2]/1e30]).max() < 1e-4   # midpoint error ~1e-6
print("quadrature leading coefficients: paths %.4f dense %.4f sparse %.4f" % tuple(I))

# real basis
def to_real(l):
    U = np.zeros((2*l+1, 2*l+1), complex); U[l, l] = 1
    for m in range(1, l+1):
        U[l+m, l-m] = 1/sqrt(2); U[l+m, l+m] = (-1)**m/sqrt(2)
        U[l-m, l-m] = 1j/sqrt(2); U[l-m, l+m] = -1j*(-1)**m/sqrt(2)
    return U.conj()
T = [to_real(l) for l in range(7)]; nreal = 0
for (a, b, c) in full_paths(6):
    Cr = np.einsum('ijk,ai,bj,ck->abc', cg(a, b, c), T[a].conj(), T[b].conj(), T[c], optimize=True)
    assert abs(Cr.imag if (a+b+c) % 2 == 0 else Cr.real).max() < 1e-12
    nzm = abs(Cr) > 1e-12; assert nzm.sum(axis=2).max() <= 2; nreal += int(nzm.sum())
print("L=6 full product, nonzeros in real basis:", nreal)
h = {p: rng.normal()*(1j if sum(p) % 2 else 1) for p in edge_paths(6)}; w, _ = fold(h, 6); nblk = 0
for a in range(7):
    for c in range(7):
        B = np.zeros((2*c+1, 2*a+1), complex)
        for m in range(-min(a, c), min(a, c)+1): B[m+c, m+a] = w[a, c, m]
        B = T[c]@B@T[a].conj().T; assert abs(B.imag).max() < 1e-12
        for i, j in zip(*np.nonzero(abs(B) > 1e-12)):
            assert abs(i-c) == abs(j-a); nblk += 1
assert nblk == 2*run[6][6]-49
print("L=6 aligned weight entries in real basis:", nblk)

# a general l=2 tensor (x^2-y^2) cannot be aligned to m=0
x2 = np.array([1, 0, 0, 0, 1])/sqrt(2)
best = max(abs(wigner(2, a, b, 0)[:, 2].conj()@x2)**2 for a in np.linspace(0, pi, 25) for b in np.linspace(0, pi, 25))
assert abs(best-0.75) < 1e-10
print("max m=0 weight of x^2-y^2 over frames: %.4f" % best)

# model two-centre overlap of s,p,d,f Gaussians
zeta, Rv = 0.5, np.array([1.0, 2.0, 2.0]); Rn = np.linalg.norm(Rv)
al, be = np.arctan2(Rv[1], Rv[0]), np.arccos(Rv[2]/Rn)
mk = lambda r: gto.M(atom=[['H', (0, 0, 0)], ['H', tuple(r)]], unit='Bohr', verbose=0,
                     basis={'H': [[l, [zeta, 1.0]] for l in range(4)]})
th, ph = np.arccos(rng.uniform(-1, 1, 30)), rng.uniform(0, 2*pi, 30)
pts = np.c_[np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)]
ao = mk(Rv).eval_gto('GTOval_sph', pts); Bs = []
for l in range(4):
    B = np.linalg.lstsq(np.array([ylm(l, t, p) for t, p in zip(th, ph)]), ao[:, l*l:(l+1)**2].astype(complex), rcond=None)[0]
    B *= sqrt(2*l+1)/np.linalg.norm(B); assert abs(B@B.conj().T-np.eye(2*l+1)).max() < 1e-10; Bs.append(B)
B = block_diag(*Bs)
kern = lambda r: B@mk(r).intor('int1e_ovlp')[:16, 16:]@B.conj().T
Kz, Ko = kern([0, 0, Rn]), kern(Rv)
lm = [(l, m) for l in range(4) for m in range(-l, l+1)]
assert max(abs(Kz[i, j]) for i in range(16) for j in range(16) if lm[i][1] != lm[j][1]) < 1e-12
w = {(a, c, m): Kz[c*c+c+m, a*a+a+m] for a in range(4) for c in range(4) for m in range(-min(a, c), min(a, c)+1)}
gs = exp(-zeta*Rn**2/2)
assert max(abs(w[0, 0, 0]-gs), abs(w[3, 3, 3]-gs), abs(w[1, 1, 0]-(1-zeta*Rn**2)*gs)) < 1e-12
h = unfold(w, 3); assert max(abs(t) for p, t in h.items() if sum(p) % 2) < 1e-12
fo = [filt(l, al, be) for l in range(7)]
def rebuild(lmax):
    K = np.zeros((16, 16), complex)
    for (a, b, c), t in h.items():
        if b <= lmax: K[c*c:(c+1)**2, a*a:(a+1)**2] += t*np.einsum('ijk,j->ki', cg(a, b, c), fo[b])
    return K
x = rand_feature(3); ya = np.concatenate(aligned(x, w, 3, al, be)[0])
e1, e2 = abs(rebuild(6)-Ko).max(), abs(ya-Ko@np.concatenate(x)).max()
assert e1 < 1e-11 and e2 < 1e-11
trunc = np.linalg.norm(rebuild(3)-Ko)/np.linalg.norm(Ko); assert trunc > 1e-2
print("exponent %.2f bohr^-2, bond vector (%.0f,%.0f,%.0f) bohr" % (zeta, *Rv))
print("bond length %.4f bohr = %.4f angstrom" % (Rn, Rn*physical_constants['Bohr radius'][0]*1e10))
print("alpha %.6f rad, beta %.6f rad" % (al, be))
print("overlaps (dimensionless): ss %.6f, pp sigma %.6f" % (w[0, 0, 0].real, w[1, 1, 0].real))
print("ff weights w m=0..3:", *["%.6f" % w[3, 3, m].real for m in range(4)])
print("ff path weights h lf=0,2,4,6:", *["%.6f" % h[3, b, 3].real for b in (0, 2, 4, 6)])
print("paths total %d, with |h|>1e-10: %d" % (len(h), sum(abs(t) > 1e-10 for t in h.values())))
print("entries >1e-10: oblique %d, bond frame %d" % ((abs(Ko) > 1e-10).sum(), (abs(Kz) > 1e-10).sum()))
print("max deviation from pyscf: CG kernel %.0e, aligned %.0e" % (e1, e2))
print("relative Frobenius error with lf<=3: %.4f" % trunc)
print("all tests passed")
```

It prints:

```
intertwiners found numerically for L=3: 34
L=6 edge: outer products + path weights = 8225 multiplies
full product, executed counts: L paths dense sparse exact_nonzeros
  1 5 55 17 16
  2 15 615 117 113
  3 34 3436 478 449
  4 65 13075 1439 1392
  6 175 98245 7651 7396
edge, executed: L dense sparse fold mix rotate mix+rotate d_steps
  1 100 26 12 6 28 34 1
  2 1225 195 57 19 88 107 10
  3 7056 820 176 44 200 244 35
  4 27225 2501 425 85 380 465 84
  6 207025 13447 1617 231 1008 1239 286
L=10 closed forms, full product: 671 1477531 72809
L=10 closed forms, edge: 3136441 128843 9801 891 3784 4675 1330
slope dln(count)/dlnN, N=7->8: full dense 5.996, full sparse 4.979
  edge dense 6.018, sparse 5.000, fold 3.982, aligned 2.929
L=6 edge ratios: dense/aligned 167.1, sparse/aligned 10.9
quadrature leading coefficients: paths 0.5000 dense 0.8333 sparse 0.4500
L=6 full product, nonzeros in real basis: 11896
L=6 aligned weight entries in real basis: 413
max m=0 weight of x^2-y^2 over frames: 0.7500
exponent 0.50 bohr^-2, bond vector (1,2,2) bohr
bond length 3.0000 bohr = 1.5875 angstrom
alpha 1.107149 rad, beta 0.841069 rad
overlaps (dimensionless): ss 0.105399, pp sigma -0.368897
ff weights w m=0..3: -0.108034 0.200259 -0.368897 0.105399
ff path weights h lf=0,2,4,6: -0.033502 0.026242 0.507046 0.574117
paths total 44, with |h|>1e-10: 30
entries >1e-10: oblique 256, bond frame 44
max deviation from pyscf: CG kernel 6e-16, aligned 1e-15
relative Frobenius error with lf<=3: 0.7098
all tests passed
```
